# Does a simple trial function bind the hydride ion?

## Problem

The hydride ion H⁻ has two electrons and a nucleus of charge $Z=1$. Treat the nucleus as a fixed point and neglect relativity. In atomic units

$$H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2-\frac Z{r_1}-\frac Z{r_2}+\frac1{r_{12}} .$$

The electrons form a spin singlet, so the spatial function is symmetric under exchange of the electrons. Algebra, exponents and exact fractions are in atomic units; numerical energies are in eV and lengths in angstrom, with the main energies also in hartree.

**(a)** Find the lowest energy of the trial function $e^{-\zeta(r_1+r_2)}$. What does it say about binding?

**(b)** Derive the energy of $\psi=e^{-ar_1-br_2}+e^{-br_1-ar_2}$ for any positive $a$ and $b$.

**(c)** Evaluate it with fractions at $a=1$, $b=\tfrac14$. What follows?

**(d)** Find the best $a$ and $b$, and say where the change in energy since (a) comes from.

## Hints

1. Compare each energy with that of a hydrogen atom plus a free electron at rest. Ask separately what a trial energy above this threshold proves, and what one below it proves.
2. For functions of $r_1$ and $r_2$ alone, $1/r_{12}$ may be averaged over angles first. The repulsion is then a problem of one spherical charge cloud in the potential of another.
3. The product of two 1s functions is again a 1s density, with the mean exponent, times a constant.
4. In (d), write $b=ta$. At fixed $t$ the energy is a quadratic in $a$, so one variable can be removed by hand.

## Solution

### The threshold

The ion can break up into a hydrogen atom, with energy $-\tfrac12$, and an electron at rest far away. The continuous spectrum starts at this energy, $-0.5$ hartree or $-13.606$ eV.

The mean energy of a trial function is never below the bottom of the spectrum. If it lies below $-\tfrac12$, the spectrum reaches below the continuum, and the ion has a bound state. If it lies above $-\tfrac12$, nothing is decided: the ion may be unbound, or the function may be too poor.

### (a) One exponent

Let $u_a=\sqrt{a^3/\pi}\,e^{-ar}$ be the normalized 1s function. All radial integrals below follow from $\int_0^\infty r^ne^{-pr}dr=n!/p^{n+1}$.

*One-electron energy.* For a function of $r$ alone, $\nabla^2u=u''+2u'/r$, so

$$-\tfrac12\nabla^2u_b=\Big(-\frac{b^2}2+\frac br\Big)u_b .\tag{1}$$

The mean of $1/r$ in $u_b$ is $4b^3\int_0^\infty re^{-2br}dr=b$. The kinetic energy is therefore $-b^2/2+b^2=b^2/2$, and the nuclear attraction is $-Zb$.

*Repulsion.* With $\mu$ the cosine of the angle between the two position vectors, the angular average is

$$\frac12\int_{-1}^1\frac{d\mu}{\sqrt{r_1^2+r_2^2-2r_1r_2\mu}}=\frac{(r_1+r_2)-|r_1-r_2|}{2r_1r_2}=\frac1{r_>},$$

where $r_>$ is the larger radius. A cloud of density $u_a^2$ thus gives the potential

$$\phi_a(r)=\frac1r\int_0^r4a^3s^2e^{-2as}ds+\int_r^\infty4a^3s\,e^{-2as}ds .$$

The first integral is $1-e^{-2ar}(1+2ar+2a^2r^2)$ and the second is $e^{-2ar}(a+2a^2r)$. The terms in $2a^2r$ cancel, and $-2a+a=-a$, which leaves

$$\phi_a(r)=\frac1r-e^{-2ar}\Big(\frac1r+a\Big).$$

The repulsion between the clouds $u_a^2$ and $u_b^2$ is

$$J=4b^3\int_0^\infty r^2e^{-2br}\phi_a\,dr=4b^3\left[\frac1{4b^2}-\frac1{4(a+b)^2}-\frac a{4(a+b)^3}\right].$$

Over the common denominator $(a+b)^3$ the numerator is $b(a+b)^3-b^3(a+b)-ab^3=b(a^3+3a^2b+ab^2)$, so

$$J=\frac{ab(a^2+3ab+b^2)}{(a+b)^3}.\tag{2}$$

For $a=b=\zeta$ this is $5\zeta^4/(8\zeta^3)=\tfrac58\zeta$.

*Minimum.* Two electrons with the same exponent have

$$E(\zeta)=\zeta^2-2Z\zeta+\tfrac58\zeta=\zeta^2-2\zeta\big(Z-\tfrac5{16}\big)=\big[\zeta-\big(Z-\tfrac5{16}\big)\big]^2-\big(Z-\tfrac5{16}\big)^2 .$$

The minimum is at $\zeta=Z-\tfrac5{16}$. For $Z=1$ this is $\tfrac{11}{16}=0.6875$, and

$$E=-\big(\tfrac{11}{16}\big)^2=-0.4727\ \text{hartree}=-12.862\ \text{eV}.$$

This lies 0.744 eV above the threshold. The function fails to bind the ion, but that does not show that the ion is unbound. The function gives both electrons the same size. Attraction and repulsion are both linear in $\zeta$ and combine into $-2\zeta(Z-\tfrac5{16})$, so the repulsion acts as a lowering of the nuclear charge by $\tfrac5{16}$ for both electrons. The best $\zeta$ balances this term against the kinetic energy $\zeta^2$. The result is the energy of two hydrogen-like electrons at charge $\tfrac{11}{16}$, of magnitude $\tfrac{121}{256}$, which is less than the $\tfrac12=\tfrac{128}{256}$ of one electron at the full charge.

### (b) Two exponents

Both terms of $\psi$ carry the same normalization factor, so we may use $\psi=u_a(1)u_b(2)+u_b(1)u_a(2)$.

*Overlap.* Put $c=(a+b)/2$. Then

$$u_au_b=\frac{(ab)^{3/2}}\pi e^{-2cr}=S\,u_c^2,\qquad S=\frac{(ab)^{3/2}}{c^3}=\frac{8(ab)^{3/2}}{(a+b)^3}.\tag{3}$$

Since $u_c^2$ integrates to 1, $S$ is the overlap of $u_a$ and $u_b$. The norm is $\langle\psi|\psi\rangle=2(1+S^2)$: two direct terms of 1 and two cross terms of $S^2$.

*One-electron cross terms.* By (3), $\langle u_a|1/r|u_b\rangle=Sc=S(a+b)/2$. With (1), the kinetic element is

$$S\Big[-\frac{b^2}2+\frac{b(a+b)}2\Big]=\frac{S\,ab}2,$$

and the attraction element is $-SZ(a+b)/2$.

*Exchange repulsion.* The cross term of $1/r_{12}$ is the repulsion of $u_au_b$ with itself. By (3) this is $S^2$ times the repulsion of two equal clouds of exponent $c$:

$$K=S^2\,\tfrac58c=\tfrac5{16}S^2(a+b).$$

*Assembly.* Each one-electron operator gives its two diagonal values in a direct term, and twice its cross element times $S$ in a cross term. There are two direct and two cross terms, so the factor 2 cancels against the norm. The kinetic energy $T$, attraction $V_{ne}$ and repulsion $V_{ee}$ are

$$T=\frac{\tfrac12(a^2+b^2)+S^2ab}{1+S^2},\qquad V_{ne}=-\frac{Z(a+b)(1+S^2)}{1+S^2}=-Z(a+b),\qquad V_{ee}=\frac{J+K}{1+S^2},\tag{4}$$

and $E=T+V_{ne}+V_{ee}$. For $a=b=\zeta$ we have $S=1$ and $J=K=\tfrac58\zeta$, and (4) returns the energy of part (a).

### (c) A point that can be done by hand

For $a=1$, $b=\tfrac14$ we have $a+b=\tfrac54$ and $64a^3b^3=1$, so $S^2=(\tfrac45)^6=\tfrac{4096}{15625}$. Next,

$$J=\frac14\cdot\frac{29}{16}\cdot\frac{64}{125}=\frac{29}{125},\qquad K=\frac5{16}\cdot\frac54\cdot\frac{4096}{15625}=\frac{64}{625}.$$

With $1+S^2=\tfrac{19721}{15625}$,

$$T=\frac{\tfrac{17}{32}+\tfrac14S^2}{1+S^2}=\frac{298393}{631072},\qquad V_{ee}=\frac{209}{625}\cdot\frac{15625}{19721}=\frac{5225}{19721}.$$

Since $631072=32\times19721$, the sum is

$$E=\frac{298393-788840+167200}{631072}=-\frac{323247}{631072}=-0.51222\ \text{hartree}.$$

Half of 631072 is 315536, which is less than 323247, so $E<-\tfrac12$. By the argument on the threshold, H⁻ has a bound state in this model. No minimization was needed, and no rounding enters the proof.

### (d) The best exponents

Put $b=ta$ in (4). The overlap depends on $t$ alone, $T$ is proportional to $a^2$, and both potential terms are proportional to $a$. Let $T_1$ and $V_1$ be the kinetic and the total potential energy at $a=1$, $b=t$. Then $E=a^2T_1+aV_1$, and $dE/da=0$ gives

$$a=-\frac{V_1}{2T_1},\qquad W(t)=-\frac{V_1^2}{4T_1}.\tag{5}$$

At this $a$ the kinetic energy is $a^2T_1=V_1^2/(4T_1)=-W$, which is the virial relation $E=-T$. Exchanging $a$ and $b$ changes nothing, so $0<t\le1$ covers all cases. Values of $W$ relative to the threshold are:

| $t$ | $W+\tfrac12$ (eV) |
|---|---|
| 1.0 | +0.744 |
| 0.7 | +0.535 |
| 0.5 | +0.092 |
| 0.3 | −0.352 |
| 0.2 | −0.289 |
| 0.1 | −0.060 |

The numerical minimum is at $t=0.2725$, where $S^2=0.3051$, $a=1.0392$ and $b=0.2832$. The energy parts are

$$T=\frac{\tfrac12(1.0392^2+0.2832^2)+0.3051\times1.0392\times0.2832}{1.3051}\times27.211\ \text{eV}=13.97\ \text{eV},$$

$V_{ne}=-(a+b)=-35.99$ eV from the unrounded exponents, and $V_{ee}=8.05$ eV. Their sum is

$$E=-13.968\ \text{eV}=-0.5133\ \text{hartree},$$

which is 0.362 eV below the threshold.

*Shape of the curve.* The one-exponent result sits at $t=1$. Because $W(t)=W(1/t)$, the slope there is zero, and in the numerical scan from $t=0.005$ to 1 this point is the highest of all. The optimum of part (a) is thus a minimum in the common scale but a maximum in the ratio of the exponents.

The function binds for $0.0501<t<0.4665$. Why there is a lower edge at all can be seen from small $t$. There $S^2\approx64t^3$, $J\approx t-2t^3$ and $K\approx20t^3$, so that $-V_1\approx1-18t^3$ and $2T_1\approx1+t^2-64t^3$. Up to terms of order $t^4$, (5) becomes

$$W\approx-\tfrac12(1-36t^3)(1-t^2+64t^3)\approx-\tfrac12+\tfrac12t^2-14t^3 .$$

As $t\to0$ the energy approaches the threshold from above. A very diffuse outer electron sees a nearly neutral atom and pays its kinetic energy $\tfrac12t^2$; the gain from overlap starts one power later. This estimate puts the crossing at $t=\tfrac1{28}\approx0.036$, against the computed 0.0501, so the higher terms matter there.

*Where the energy comes from.* The one-exponent optimum has $T=12.862$, $V_{ne}=-37.416$ and $V_{ee}=11.692$ eV. Going to two exponents changes these by

$$\Delta T=+1.106,\qquad\Delta V_{ne}=+1.430,\qquad\Delta V_{ee}=-3.642\ \text{eV},$$

in total $-1.106$ eV. Lower repulsion pays for both a weaker attraction and a higher kinetic energy.

The mean radius of a 1s function is $4\zeta^3\int_0^\infty r^3e^{-2\zeta r}dr=3/(2\zeta)$. The single orbital of part (a) has 1.155 angstrom; the two orbitals here have 0.764 and 2.803 angstrom. When one electron is near the nucleus, the other tends to be far out. This is radial correlation. Neither electron owns either orbital, since $\psi$ contains both assignments with equal weight.

*What is still missing.* Three finite-basis calculations place the result. Restricted Hartree–Fock with s functions, which optimizes the shape of one doubly occupied orbital, ends 0.328 eV above the threshold. A better shape for the shared orbital therefore does not bring binding at this level. A two-electron diagonalization with s functions alone ends 0.394 eV below the threshold, just 0.032 eV lower than the two-exponent function. Adding p functions brings this to 0.723 eV below. The function $\psi$ depends on $r_1$ and $r_2$ but not on the angle between the electrons, and p functions supply such a dependence. Because a trial energy cannot lie below the ground-state energy, its 0.362 eV is a lower bound to the binding energy in this model; it is about half of what the s and p basis gives. The latter is itself a lower bound, since diagonalization in a finite basis also gives a trial energy.

## Variation 1: two exponents without symmetrization

*Does the plain product $e^{-ar_1-br_2}$ bind for some choice of $a$ and $b$?*

The product lacks the exchange symmetry, but its mean energy still cannot lie below the bottom of the spectrum of $H$, so the question makes sense. Its energy follows from (4) by dropping every term with $S^2$, including $K$. With $a=1$, $b=t$ and $Z=1$,

$$2T_1=1+t^2,\qquad-V_1=1+t-\frac{t(1+3t+t^2)}{(1+t)^3}.$$

Since $(1+t)^3-(1+3t+t^2)=2t^2+t^3$, this is $-V_1=1+\delta$ with

$$\delta=\frac{t^3(2+t)}{(1+t)^3}=t^2g,\qquad g=\frac{t(2+t)}{(1+t)^3}=\frac1x-\frac1{x^3},\qquad x=1+t .$$

The derivative of $g$ vanishes at $x=\sqrt3$, where $g$ has its maximum $2/(3\sqrt3)<0.385$. For $0<t\le1$,

$$2\delta+\delta^2=t^2(2g+t^2g^2)<t^2(0.770+0.149)<t^2 .$$

Hence $V_1^2=1+2\delta+\delta^2<1+t^2=2T_1$, and (5) gives $W>-\tfrac12$. The product never binds. Different sizes are not enough; the cross terms are needed.

Their effect at fixed $a$ and $b$ can be read from (4). The attraction does not change. The kinetic energy falls by

$$\frac{a^2+b^2}2-T=\frac{S^2}{1+S^2}\Big[\frac{a^2+b^2}2-ab\Big]=\frac{S^2(a-b)^2}{2(1+S^2)} .$$

At the exponents of part (d) this is $0.3051\times0.7560^2/2.6102\times27.211\ \text{eV}=1.818$ eV. The repulsion rises by 0.975 eV. The net gain of 0.843 eV takes the energy from $-13.125$ eV, above the threshold, to $-13.968$ eV, below it.

## Variation 2: other nuclear charges

*For which $Z$ does the one-exponent function show that a second electron is bound?*

The threshold is now the one-electron ion or atom with energy $-Z^2/2$. The function shows binding if $(Z-\tfrac5{16})^2>Z^2/2$. For $Z>\tfrac5{16}$ both sides are squares of positive numbers, so the condition is

$$Z\Big(1-\frac1{\sqrt2}\Big)>\frac5{16}\quad\Longleftrightarrow\quad Z>\frac5{16}\,(2+\sqrt2)\approx1.07,$$

where $1/(1-1/\sqrt2)=\sqrt2(\sqrt2+1)=2+\sqrt2$ was used. Helium, with $Z=2$, passes easily: $(27/16)^2=729/256$ exceeds 2. Hydride misses by a small margin in $Z$.

The reason is one of scaling. At large $Z$ the attraction holding the second electron grows as $Z^2$, while the repulsion grows as $Z$, so a crude treatment of the repulsion does little harm to the question of binding. Near $Z=1$ the binding energy is a small difference between much larger energy terms. By the s and p result of part (d), the one-exponent energy of hydride is more than 1.4 eV too high, and an error of this size hides the binding.

The numerical output below lists the computed energies of parts (a), (c) and (d) and of Variation 1.

## Calculated quantities

```
1 hartree = 27.21139 eV; 1 bohr = 0.529177 angstrom
threshold: -0.5000 hartree = -13.606 eV
one exponent: zeta = 0.6875 (atomic units)
one-exponent energy: -0.4727 hartree = -12.862 eV
  above threshold by 0.744 eV
two exponents: a = 1.0392, b = 0.2832 (atomic units)
  ratio t = b/a = 0.2725, S^2 = 0.3051
two-exponent energy: -0.5133 hartree = -13.968 eV
  below threshold by 0.362 eV
mean radius 3/(2 zeta): 1.155 angstrom
mean radius 3/(2a): 0.764 angstrom
mean radius 3/(2b): 2.803 angstrom
hand point a = 1, b = 1/4 (atomic units, exact):
  S^2 = 4096/15625
  J = 29/125
  K = 64/625
  T = 298393/631072
  V_ne = -5/4, V_ee = 5225/19721
  E = -323247/631072 = -0.51222 hartree
  below threshold by 0.332 eV
best energy minus threshold at fixed t (eV):
  t = 1.0: symmetrized +0.744, product +0.744
  t = 0.7: symmetrized +0.535, product +0.707
  t = 0.5: symmetrized +0.092, product +0.612
  t = 0.3: symmetrized -0.352, product +0.408
  t = 0.2: symmetrized -0.289, product +0.255
  t = 0.1: symmetrized -0.060, product +0.092
symmetrized function binds for 0.0501 < t < 0.4665
one exponent: kinetic 12.862 eV
  attraction -37.416 eV, repulsion 11.692 eV
  sum -12.862 eV
product at best a, b: kinetic 15.786 eV
  attraction -35.986 eV, repulsion 7.076 eV
  sum -13.125 eV
symmetrized at best a, b: kinetic 13.968 eV
  attraction -35.986 eV, repulsion 8.050 eV
  sum -13.968 eV
change on symmetrizing, same a and b:
  kinetic -1.818 eV
  repulsion +0.975 eV
change from one exponent to two:
  kinetic +1.106 eV
  attraction +1.430 eV
  repulsion -3.642 eV
finite-basis references, energy minus threshold:
  restricted Hartree-Fock: +0.328 eV
  two-electron, s only: -0.394 eV
  two-electron, s and p: -0.723 eV
```
